\section*{Khachaturyan's Strain Energy and the Meaning of Its Zero-Wavevector Term}

\section{What symmetry fixes}

A crystal contains regions that would change shape by a uniform strain $\varepsilon^0$ if they were cut free. Let $\theta(\mathbf r)$ describe where they lie: one inside and zero outside, or a smooth composition field. The stress-free strain is then $\varepsilon^0\theta(\mathbf r)$. The body is periodic with volume $V$, its stiffness $C_{ijkl}$ is uniform, strains are small, and the lattice is continuous across the interfaces. We use
\begin{equation}
\theta(\mathbf r)=\sum_{\mathbf q}\theta_{\mathbf q}e^{i\mathbf q\cdot\mathbf r},\qquad
\theta_{\mathbf q}=\frac1V\int\theta\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r,\qquad
\mathbf n=\frac{\mathbf q}{|\mathbf q|},
\end{equation}
with $\theta_{-\mathbf q}=\theta_{\mathbf q}^*$ because $\theta$ is real. The mean is $\bar\theta=\theta_{\mathbf 0}$.

Without external load, the relaxed elastic energy $E$ is quadratic in $\theta$, since every strain is proportional to its source. Moving the pattern by $\mathbf R$ multiplies $\theta_{\mathbf q}\theta_{\mathbf q'}$ by $e^{-i(\mathbf q+\mathbf q')\cdot\mathbf R}$. The energy cannot change, so $\mathbf q'=-\mathbf q$ and $E$ is a sum over $|\theta_{\mathbf q}|^2$. Enlarging the cell and pattern together leaves all strains, and hence $E/V$, unchanged, because linear elasticity contains no length. Nor does $E/V$ depend on how many periods of a pattern the cell holds. The coefficient therefore cannot depend on $|\mathbf q|$:
\begin{equation}
E=\frac V2\sum_{\mathbf q\neq0}B(\mathbf n)|\theta_{\mathbf q}|^2+E_0 .
\label{form}
\end{equation}
$B$ is an energy density of order $C(\varepsilon^0)^2$, and $B(-\mathbf n)=B(\mathbf n)$. At $\mathbf q=0$ there is no direction, so $B(\mathbf n)$ assigns no value to $E_0$. Further information is needed, and the boundary supplies it.

\section{First derivation: relax the displacement}

Write the total strain as $\varepsilon=\bar\varepsilon+\mathrm{sym}\,\nabla\mathbf u$ with $\mathbf u$ periodic, where $\mathrm{sym}$ denotes the symmetric part. The gradient of a periodic function has zero mean, so $\bar\varepsilon$ is the mean strain. For $\mathbf q\ne0$ set $\mathbf a_{\mathbf q}=i|\mathbf q|\mathbf u_{\mathbf q}$, so that $\varepsilon_{\mathbf q}=\mathrm{sym}(\mathbf n\otimes\mathbf a_{\mathbf q})$. Since $C$ is uniform, Parseval's theorem gives
\begin{equation}
E=\frac V2\sum_{\mathbf q}(\varepsilon_{\mathbf q}-\varepsilon^0\theta_{\mathbf q})^*:C:(\varepsilon_{\mathbf q}-\varepsilon^0\theta_{\mathbf q}),
\label{parseval}
\end{equation}
and each wave can be relaxed separately. Define
\begin{equation}
\sigma^0=C:\varepsilon^0,\quad \mathbf t=\sigma^0\mathbf n,\quad
\Gamma_{ik}=C_{ijkl}n_jn_l,\quad \Omega=\Gamma^{-1}.
\end{equation}
The symmetries of $C$ make the term quadratic in $\mathbf a$ equal to $\mathbf a^*\cdot\Gamma\mathbf a$. The two cross terms are complex conjugates and add to $-2\,\mathrm{Re}(\mathbf a^*\cdot\mathbf t\,\theta_{\mathbf q})$. Completing the square,
\begin{align}
&\mathbf a^*\cdot\Gamma\mathbf a-2\,\mathrm{Re}(\mathbf a^*\cdot\mathbf t\,\theta_{\mathbf q})+\sigma^0:\varepsilon^0|\theta_{\mathbf q}|^2\nonumber\\
&=(\mathbf a-\Omega\mathbf t\theta_{\mathbf q})^*\cdot\Gamma(\mathbf a-\Omega\mathbf t\theta_{\mathbf q})
+(\sigma^0:\varepsilon^0-\mathbf t\cdot\Omega\mathbf t)|\theta_{\mathbf q}|^2 .
\end{align}
If $\Gamma$ is positive definite, the minimum is at $\mathbf a_{\mathbf q}=\Omega\mathbf t\theta_{\mathbf q}$, that is, $\mathbf u_{\mathbf q}=-(i/|\mathbf q|)\Omega\mathbf t\theta_{\mathbf q}$. The condition $\Gamma\mathbf a=\mathbf t\theta_{\mathbf q}$ is force balance, $\sigma_{\mathbf q}\mathbf n=0$. What remains is Khachaturyan's kernel,
\begin{equation}
B(\mathbf n)=\sigma^0:\varepsilon^0-(\sigma^0\mathbf n)\cdot\Omega(\mathbf n)(\sigma^0\mathbf n).
\label{B}
\end{equation}
Equivalently, $B$ is the minimum over real $\mathbf a$ of $e:C:e$ with $e=\varepsilon^0-\mathrm{sym}(\mathbf n\otimes\mathbf a)$. For positive definite $C$ this gives $0\le B\le\sigma^0:\varepsilon^0$; the upper bound follows from the trial choice $\mathbf a=0$. $B$ vanishes if $\varepsilon^0$ itself has the form $\mathrm{sym}(\mathbf n\otimes\mathbf a)$, for then layers normal to $\mathbf n$ fit together without stress.

The remaining term of (\ref{parseval}) is
\begin{equation}
E_0=\min_{\bar\varepsilon\ \mathrm{allowed}}\frac V2(\bar\varepsilon-\varepsilon^0\bar\theta):C:(\bar\varepsilon-\varepsilon^0\bar\theta).
\label{mean}
\end{equation}
Three boundaries give three values:
\begin{align}
\text{clamped, }\bar\varepsilon=0:&\quad E_0=\tfrac V2\,\sigma^0:\varepsilon^0\,\bar\theta^2,\label{clamp}\\
\text{free, }\bar\varepsilon=\varepsilon^0\bar\theta:&\quad E_0=0,\label{free}\\
\text{film, }\bar\varepsilon=\mathrm{sym}(\mathbf n\otimes\mathbf c):&\quad E_0=\tfrac V2B(\mathbf n)\bar\theta^2.\label{film}
\end{align}
The film is held in its plane and free along its normal $\mathbf n$; minimizing over $\mathbf c$ repeats the minimization over $\mathbf a$. Thus the limit of $B$ as $\mathbf q\to0$ along $\mathbf n$ describes a definite boundary, but neither of the other two.

Leaving $\mathbf q=0$ out of (\ref{form}) and adding nothing is therefore the choice of zero mean stress. The wording needs care, because the same energy can be split differently. Since $\langle\theta^2\rangle=\bar\theta^2+\sum_{\mathbf q\ne0}|\theta_{\mathbf q}|^2$, the clamped energy is
\begin{equation}
E=\frac V2\sigma^0:\varepsilon^0\langle\theta^2\rangle-\frac V2\sum_{\mathbf q\ne0}\mathbf t\cdot\Omega\mathbf t\,|\theta_{\mathbf q}|^2 .
\end{equation}
Here omission of $\mathbf q=0$ from the relaxation sum means a clamped cell. One must know which sum the term was left out of.

Under an applied mean stress $\sigma^a$, minimize $E-V\sigma^a:\bar\varepsilon$ instead. With $S=C^{-1}$, stationarity gives $\bar\varepsilon=S:\sigma^a+\varepsilon^0\bar\theta$. Inserting this, the elastic part is $\frac V2\sigma^a:S:\sigma^a$ and the load part is $-V\sigma^a:S:\sigma^a-V\sigma^a:\varepsilon^0\bar\theta$. Their sum is
\begin{equation}
-\tfrac V2\sigma^a:S:\sigma^a-V\sigma^a:\varepsilon^0\bar\theta .
\end{equation}

\section{Second derivation: find the stress}

The kernel can also be found without solving for a displacement. Let $P$ keep the part of a symmetric tensor $X$ lying in the plane normal to $\mathbf n$: $PX=(1-\mathbf n\otimes\mathbf n)X(1-\mathbf n\otimes\mathbf n)$. Multiplying out,
\begin{equation}
X-PX=\mathrm{sym}(\mathbf n\otimes\mathbf b),\qquad
\mathbf b=2X\mathbf n-(\mathbf n\cdot X\mathbf n)\mathbf n .
\end{equation}
A strain wave thus comes from a displacement if and only if its in-plane part vanishes. Each wave with $\mathbf q\ne0$ obeys two conditions:
\begin{equation}
\sigma_{\mathbf q}\mathbf n=0\ \text{(force balance)},\qquad
P\varepsilon_{\mathbf q}=0\ \text{(compatibility)}.
\label{two}
\end{equation}
Hooke's law reads $\varepsilon_{\mathbf q}=S:\sigma_{\mathbf q}+\varepsilon^0\theta_{\mathbf q}$. Apply $P$. The stress is itself in-plane by force balance, so only $S_P=PSP$, a $3\times3$ compliance acting on in-plane tensors, appears:
\begin{equation}
S_P:\sigma_{\mathbf q}=-(P\varepsilon^0)\theta_{\mathbf q}
\quad\Rightarrow\quad
\sigma_{\mathbf q}=-S_P^{-1}:(P\varepsilon^0)\,\theta_{\mathbf q}.
\end{equation}
The energy of the wave is $\frac V2\sigma_{\mathbf q}^*:S:\sigma_{\mathbf q}=\frac V2\sigma_{\mathbf q}^*:S_P:\sigma_{\mathbf q}$, hence
\begin{equation}
B(\mathbf n)=(P\varepsilon^0):S_P^{-1}:(P\varepsilon^0).
\label{BS}
\end{equation}
This equals (\ref{B}). At the minimum in the first derivation, $\tau=C:e$ satisfies $\tau\mathbf n=0$ and $Pe=P\varepsilon^0$, so $S_P:\tau=P\varepsilon^0$ and $e:C:e=\tau:S_P:\tau$ is (\ref{BS}). The physical content is now visible: a layer normal to $\mathbf n$ pays for its in-plane misfit, at the stiffness of a sheet whose faces carry no traction.

For a uniform field, both conditions (\ref{two}) are empty: any uniform stress is in balance and any uniform strain is compatible. Six conditions must come from outside. If the allowed mean strains form a linear set, the mean stress does no work on any of them. Clamping allows no strain, so $\bar\sigma=-\sigma^0\bar\theta$, and $\frac V2\bar\sigma:S:\bar\sigma$ reproduces (\ref{clamp}). A free cell allows every strain, so $\bar\sigma=0$, which is (\ref{free}). A film has $\bar\sigma\mathbf n=0$ and $P\bar\varepsilon=0$, the same pair as (\ref{two}), which gives (\ref{film}).

\section{What each derivation assumes}

Both need uniform stiffness, linear elasticity and coherent interfaces. The first needs only a positive definite $\Gamma(\mathbf n)$ to relax the waves. In an isotropic medium with Lam\'e constants $\lambda,\mu$ this means $\mu>0$ and $\lambda+2\mu>0$, which permits a negative bulk modulus $K=\lambda+2\mu/3$. A clamped cell is then still stable, but in a free cell (\ref{mean}) has no minimum. The second derivation uses the compliance from the start; positive definite $C$, here $K>0$ and $\mu>0$, guarantees that $S_P^{-1}$ exists. The first delivers the displacement and asks which mean strains are allowed. The second delivers the stress and asks which mean stresses the surroundings can carry.

Both assume a periodic body, and zero mean stress is weaker than a traction-free surface. Two finite bodies show where this matters and where it does not.

In the first, a dilating core, $\varepsilon^0=\delta\,1$, sits at the centre of an isotropic sphere and fills the fraction $f$. With $\mathbf u=\nabla\psi$, force balance is satisfied by
\begin{equation}
\nabla^2\psi=\frac{3K\delta}{\lambda+2\mu}(\theta-f).
\end{equation}
The right side has zero mean, so the radial solution has $\mathbf u=0$ at the surface. A clamped surface does no work, $\int\sigma:\varepsilon\,d^3r=0$, and therefore
\begin{align}
E&=-\frac\delta2\int\theta\,\mathrm{tr}\,\sigma\,d^3r
=-\frac{3K\delta}2\int\theta(\nabla^2\psi-3\delta\theta)\,d^3r\nonumber\\
&=\frac V2\left[9K\delta^2f^2+9K\delta^2\Big(1-\frac K{\lambda+2\mu}\Big)f(1-f)\right].
\end{align}
The second coefficient is $B$ from (\ref{B}), and the first is $\sigma^0:\varepsilon^0$. For a free surface, add a uniform expansion that removes the constant normal traction; the mean stress and the first term then vanish. The periodic formula holds for this finite body.

In the second, a wide thin plate of thickness $h$ has misfit $\delta$ in its upper half. Let $Y$ be the equal-biaxial modulus, so an in-plane elastic strain $e$ costs $Ye^2$ per volume. Kept flat, the halves have $e=\mp\delta/2$ and the energy density is $Y\delta^2/4$. This is $\frac12Bf(1-f)$ with $f=\frac12$ and $B=2Y\delta^2$. If the plate may bend with curvature $\kappa$, the mean square strain becomes
\begin{equation}
\frac{\kappa^2h^2}{12}-\frac{\kappa\delta h}{4}+\frac{\delta^2}{4},
\end{equation}
whose minimum, at $\kappa=3\delta/(2h)$, is $\delta^2/16$. Bending leaves one quarter of the periodic free-cell energy, provided the deflection stays small compared with $h$. A much wider plate cannot curve equally in both directions without stretching; it curls mainly about one axis and keeps more of the energy. A periodic strain cannot contain this curvature.

\section{A coherent precipitate in a nickel-base alloy}

Take a cubic crystal with rough moduli for nickel, $C_{11}=250$, $C_{12}=150$, $C_{44}=125$~GPa, and a rough dilatational misfit $\delta=0.5\,\%$. Let $T=C_{11}+2C_{12}=550$~GPa. Then $\sigma^0=T\delta\,1$ and
\begin{equation}
\sigma^0:\varepsilon^0=3T\delta^2=1650\times2.5\times10^{-5}\ \mathrm{GPa}=41.25\ \mathrm{MJ/m^3}.
\end{equation}
For cubic symmetry $\Gamma_{ii}=C_{11}n_i^2+C_{44}(1-n_i^2)$ without summation, and $\Gamma_{ik}=(C_{12}+C_{44})n_in_k$ for $i\ne k$. Along [100], [110] and [111], $\Gamma\mathbf n=M\mathbf n$ with
\begin{equation}
M=C_{11},\quad \tfrac12(C_{11}+C_{12}+2C_{44}),\quad \tfrac13(C_{11}+2C_{12}+4C_{44}),
\end{equation}
or 250, 325 and 350~GPa. Hence $B=\delta^2(3T-T^2/M)=11.00$, 17.98 and 19.64~MJ/m$^3$. The stress route confirms the first value. With $\sigma_{33}=0$ the normal strain is $-2(C_{12}/C_{11})e$, so
\begin{equation}
Y=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=220\ \mathrm{GPa},\qquad B=2Y\delta^2=11.00\ \mathrm{MJ/m^3}.
\end{equation}
Of these three orientations, thin plates normal to [100] cost least.

Place one cube of edge 40~nm, with $\langle100\rangle$ faces, in a periodic cell of edge 60~nm. Then $f=(40/60)^3=0.2963$ and $V=2.16\times10^5$~nm$^3$. Because $\theta^2=\theta$, the weights sum to $\sum_{\mathbf q\ne0}|\theta_{\mathbf q}|^2=f-f^2$. The weighted mean of $B$ is 12.70~MJ/m$^3$, against 15.77 for a lone sphere, whose weights are isotropic. Shape and arrangement both contribute, and the arrangement contributes more. The Fourier coefficients of a cube fall off most slowly along its face normals, where $B$ is 11.00, but a lone cube still has a mean of about 14.9. The periodic images form a simple cubic array whose six shortest wave vectors lie along $\langle100\rangle$ and carry 43\,\% of the weight; a sphere of the same volume in the same cell has a mean of 13.3. With $1\ \mathrm{GPa\,nm^3}=10^{-18}$~J $=6.2415$~eV,
\begin{equation}
E_{\rm free}=\tfrac12Vf(1-f)(0.01270\ \mathrm{GPa})=1785\ \mathrm{eV}=2.86\times10^{-16}\ \mathrm J .
\end{equation}
A film free along [100] adds $\frac12Vf^2B_{[100]}=651$~eV and reaches 2436~eV. Clamping adds $\frac12Vf^2\sigma^0:\varepsilon^0=2441$~eV and gives 4226~eV, or $6.77\times10^{-16}$~J. With precipitate, cell and moduli held fixed, the boundary alone changes the energy by a factor 2.37. The clamped cell carries the mean stress $-T\delta f=-0.815$~GPa, a compression.

At fixed $f$, $E_0$ is a constant and does not select the shape of the precipitate. If $f$ can change, clamping opposes growth with the extra driving force $\partial(E_0/V)/\partial f=\sigma^0:\varepsilon^0f=12.2$~MJ/m$^3$. With several variants, $\varepsilon^0\theta$ becomes $\sum_p\varepsilon^p\theta^p$, and the same square gives $B_{pr}=\sigma^p:\varepsilon^r-(\sigma^p\mathbf n)\cdot\Omega(\sigma^r\mathbf n)$. The clamped mean term then vanishes for a mixture with $\sum_p\varepsilon^p\bar\theta^p=0$, so the boundary can influence which variants appear.

\section{How far the numbers carry}

In a free cell $\int\sigma:\varepsilon\,d^3r=0$, so $E=-\frac12\int\theta\,\sigma:\varepsilon^0\,d^3r=\frac32Vfp\,\delta$, where $p$ is the mean pressure in the precipitate. This gives $p=2E/(3Vf\delta)=0.596$~GPa; the fields evaluated on a real-space grid give 0.597~GPa. With $K=T/3=183$~GPa and a rough $dK/dp=5$, the bulk modulus inside rises by 1.6\,\%, so this anharmonic correction is small. In the clamped cell the pressure inside is $0.596+0.815=1.41$~GPa and the rise is about 4\,\%.

Suppose next that the precipitate is stiffer by a fraction $\eta$. At the relaxed state the energy is stationary in the strain, so to first order it changes by $\eta$ times the energy stored inside, which is a share of about 0.30 of the total. For $\eta=0.1$ this first-order increase is about 3\,\%. The mean strain no longer separates. Zero mean stress now requires $\bar\varepsilon-\varepsilon^0f=-\eta f\,\bar e$, where $\bar e$ is the mean elastic strain inside. By cubic symmetry $\bar e=-(p/3K)1$, with $p/3K\approx1.1\times10^{-3}$. Relative to $\delta f$, the mean strain shifts by about 2\,\%.

Temperature matters more. Rough hot moduli of 210, 145 and 95~GPa lower the free-cell energy by 26\,\%. If the precipitate expands less than the matrix by a rough $10^{-6}$/K, heating by 900~K reduces $\delta$ from 0.50 to 0.41\,\% and the energy by 33\,\%. Together they leave $0.738\times0.672\approx0.50$ of the room-temperature value. This holds for the positive misfit used here. A negative misfit grows in magnitude on heating: starting from $-0.50\,\%$ it reaches $-0.59\,\%$, which raises the energy by a factor $(0.59/0.50)^2\approx1.39$ and nearly cancels the effect of the softer moduli.

Real nickel-base alloys with ordered precipitates have misfits of a few tenths of a percent, of either sign, so 0.5\,\% is at the large end; halving it divides the room-temperature elastic energies of the precipitate by four. Many turbine-blade alloys also contain a larger precipitate fraction than the 0.30 used here. Of the three corrections estimated in this section, for pressure, stiffness mismatch and temperature, the one for temperature is the largest, a factor of about two with these rough inputs and a positive misfit of 0.5\,\%. Creep and plastic flow would relax the stress further and are not included; with a von Mises stress of about 0.8~GPa in the matrix channels between neighbouring cube faces at room temperature, they cannot be assumed absent. With a rough interface energy of 20~mJ/m$^2$ the cube's surface costs 1198~eV, comparable with the elastic energy. At fixed $f$ the two scale as edge squared and edge cubed, and are equal near $40\times1198/1785\approx27$~nm. Misfit dislocations with Burgers vector 0.25~nm would be spaced by $0.25/0.005=50$~nm. This holds for edge dislocations whose Burgers vector $\frac a2\langle110\rangle$ lies in the face, along its 57~nm diagonal; $60^\circ$ dislocations relieve half as much and would be 25~nm apart. These spacings are comparable with the 40~nm edge, so the estimate does not decide the matter, and coherence remains an assumption.

The same boundary term appears in atomistic defect supercells. A point defect with elastic dipole $P^d$ contributes $-P^d:\bar\varepsilon+\frac V2\bar\varepsilon:C:\bar\varepsilon$ to the energy. Relaxing the cell gives $\bar\varepsilon=S:P^d/V$, and hence
\begin{equation}
E_{\rm fixed}-E_{\rm relaxed}=\frac{P^d:S:P^d}{2V}=\frac{K(\Delta V)^2}{2V},
\end{equation}
where the last form holds for an isotropic dipole $P^d=K\Delta V\,1$ in a cubic crystal, since $S:1=1/(3K)$ times the unit tensor. For 108 sites with lattice parameter 0.352~nm, $V=1.178$~nm$^3$. A rough relaxation volume $\Delta V=0.010$~nm$^3$ gives 0.049~eV. This is the mean-strain part alone; the interaction with periodic images through $\mathbf q\ne0$ remains in both cells, and neither cell gives the isolated defect. For a continuum point dipole with these inputs the fixed cell lies about 0.026~eV above the isolated value and the relaxed cell about 0.022~eV below it. The numerical output follows.

\section*{Calculated quantities}
\begin{verbatim}
TESTS
finite elements, clamped: deviation 5.8e-05 of fluctuation energy
finite elements, free: deviation 5.8e-05 of fluctuation energy
finite elements, loaded: deviation 5.8e-05 of fluctuation energy
sphere, free surface / formula: 1.00000000
sphere, clamped surface / formula: 1.00000000
free bilayer, bent / flat energy: 0.2500
laminate, 10 % stiffer layers: mean strain shift 4.73 %
EXAMPLE INPUTS (rough, nickel-base alloy)
C11, C12, C44: 250, 150, 125 GPa
misfit strain: 0.50 %
cell edge, precipitate edge: 60, 40 nm
volume fraction: 0.2963
KERNEL
s0:e0 (clamped value at q=0): 41.25 MJ/m3
B[100]: 11.00 MJ/m3
B[110]: 17.98 MJ/m3
B[111]: 19.64 MJ/m3
mean B, cube in this cell: 12.70 MJ/m3
mean B over directions (lone sphere): 15.77 MJ/m3
ENERGY PER CELL
zero mean stress: 1785 eV = 2.860e-16 J
film, free along [100]: 2436 eV
clamped: 4226 eV = 6.771e-16 J
clamped / free: 2.368
free, from real-space grid: 1789 eV
mean stress when clamped: -0.815 GPa
clamped extra driving force: 12.22 MJ/m3
NEGLECTED EFFECTS (free cell)
energy share inside precipitate: 0.305
10 % stiffer precipitate: energy +3.0 %
hot C11, C12, C44: 210, 145, 95 GPa
hot moduli: energy -26.2 %
expansion difference, heating: 1e-06 /K, 900 K
thermal loss of misfit: energy -32.8 %
mean pressure in precipitate: 0.597 GPa
bulk modulus change, dK/dp=5: +1.6 %
interface energy at 20 mJ/m2: 1198 eV
misfit dislocation spacing, b=0.25 nm: 50 nm
DEFECT SUPERCELL (108 sites)
lattice parameter, cell volume: 0.352 nm, 1.178 nm3
bulk modulus: 183.3 GPa
relaxation volume: 0.010 nm3
fixed-cell minus relaxed-cell energy: 0.0486 eV
\end{verbatim}
